# Mean elongation, variance and third cumulant of a classical anharmonic bond: a numerical check

```python
# Result under test: for a classical bond with potential
#   V(x) = k x^2/2 - g x^3 + h x^4,  x = elongation from the minimum,
# and g^2 < 2 h k, so that x = 0 is the deepest point of the potential,
# the cumulants C1 (mean), var (variance), C3 (third cumulant) obey
#   C1*var/C3 = (1/2) * (1 - 63 e2 + 40 eta + ...),
# with e2 = g^2 kT/k^3 and eta = h kT/k^2, hence 1/2 at leading order.
# Units: angstrom (A), eV, K. The left side is always found by direct
# averaging over the distribution, the right side from the expansion.
import numpy as np
from scipy import constants as const

KB = const.k / const.e                      # eV/K
k, g, h = 3.2, 1.3, 0.6                     # rough values, Cu-Cu bond
bond_length, mean_free_path = 2.55, 8.0     # A, rough values
temperature = 400.0                         # K, hot interconnect
strain = 1.0e-3                             # rough mechanical strain
copper_mass = 63.546                        # atomic mass units


def potential(x, g_, h_):
    return 0.5 * k * x**2 - g_ * x**3 + h_ * x**4


def cumulants(values, weights):
    p = weights / np.sum(weights)
    mean = np.sum(p * values)
    d = values - mean
    return np.array([mean, np.sum(p * d**2), np.sum(p * d**3)])


def ratio(c):
    return c[0] * c[1] / c[2]


def boltzmann(T, g_=g, h_=h, points=20001, force=0.0):
    x = np.linspace(-1.6, 1.6, points)
    v = potential(x, g_, h_) - force * x
    return x, np.exp(-(v - v.min()) / (KB * T))


def classical(T, g_=g, h_=h, points=20001, force=0.0):
    return cumulants(*boltzmann(T, g_, h_, points, force))


def leading(T, g_=g):
    t = KB * T
    return np.array([3 * g_ * t / k**2, t / k, 6 * g_ * t**2 / k**3])


# --- leading cumulants and first corrections, three potentials ---
coefficients = np.array([[45, -32], [36, -12], [144, -84], [-63, 40]])


def slopes(T, g_, h_):
    c = classical(T, g_, h_)
    relative = np.append(c / leading(T, g_) - 1, 2 * ratio(c) - 1)
    return relative / (KB * T)


worst_slope = 0.0
for g_, h_ in [(1.3, 0.6), (1.3, 1.2), (0.5, 0.6)]:
    cold = classical(4.0, g_, h_)
    assert np.allclose(cold, leading(4.0, g_), rtol=5e-3, atol=0)
    assert abs(ratio(cold) - 0.5) < 2e-3
    # linear extrapolation of the slope to zero temperature
    found = 2 * slopes(2.0, g_, h_) - slopes(4.0, g_, h_)
    parts = np.array([g_**2 / k**3, h_ / k**2])
    scale = np.abs(coefficients) @ parts
    error = np.max(np.abs(found - coefficients @ parts) / scale)
    worst_slope = max(worst_slope, error)
assert worst_slope < 2e-3

# --- pure cubic potential, cut inside its barrier ---
barrier_x = k / (3 * g)
barrier = potential(barrier_x, g, 0.0)
assert np.isclose(barrier, k**3 / (54 * g**2))


def cut_ratio(T, fraction):
    x = np.linspace(-1.6, fraction * barrier_x, 20001)
    return ratio(cumulants(x, np.exp(-potential(x, g, 0.0) / (KB * T))))


assert abs(cut_ratio(100.0, 1.0) - cut_ratio(100.0, 0.8)) < 1e-6

# --- worked example ---
kT = KB * temperature
lead = leading(temperature)
c = classical(temperature)
grid_shift = abs(ratio(classical(temperature, points=10001)) - ratio(c))
assert grid_shift < 1e-8
e2, eta = g**2 * kT / k**3, h * kT / k**2
first_order_ratio = 0.5 * (1 - 63 * e2 + 40 * eta)
inferred = c[2] / (2 * c[1])
x, w = boltzmann(temperature)


# --- EXAFS phase from the averaged complex exponential ---
def phases(q):
    direct = np.angle(np.sum(w * np.exp(2j * q * x)) / np.sum(w))
    return direct, 2 * q * c[0], -4 * q**3 * c[2] / 3


direct4, linear4, cubic4 = phases(4.0)
assert abs(direct4 - linear4 - cubic4) < 0.05 * abs(cubic4)
direct10, linear10, cubic10 = phases(10.0)

# --- quantum bond: thermal density from diagonalization on a grid ---
reduced_mass = 0.5 * copper_mass * const.atomic_mass
kinetic = const.hbar**2 / (2 * reduced_mass) / const.e * 1e20   # eV A^2
omega = np.sqrt(k * const.e * 1e20 / reduced_mass)              # rad/s
quantum_energy = const.hbar * omega / const.e                   # eV


def quantum_levels(g_, h_, points):
    xs = np.linspace(-1.6, 1.6, points)
    dx = xs[1] - xs[0]
    n = np.arange(points)
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    T_matrix = np.where(diff == 0, np.pi**2 / 3,
                        2.0 * (-1.0)**np.abs(diff) / safe**2)
    H = kinetic / dx**2 * T_matrix + np.diag(potential(xs, g_, h_))
    energies, states = np.linalg.eigh(H)
    return xs, energies, states


def quantum_cumulants(levels, T):
    xs, energies, states = levels
    occupation = np.exp(-(energies - energies[0]) / (KB * T))
    return cumulants(xs, states**2 @ occupation)


harmonic = quantum_cumulants(quantum_levels(0.0, 0.0, 241), temperature)
harmonic_var = quantum_energy / (2 * k) / np.tanh(quantum_energy / (2 * kT))
assert np.isclose(harmonic[1], harmonic_var, rtol=1e-6)
levels = quantum_levels(g, h, 241)
fine_levels = quantum_levels(g, h, 321)
quantum = {T: ratio(quantum_cumulants(levels, T)) for T in (100, 400, 1200)}
quantum_shift = max(abs(ratio(quantum_cumulants(fine_levels, T)) - quantum[T])
                    for T in quantum)
assert quantum_shift < 1e-5
gap = {T: abs(quantum[T] - ratio(classical(T))) for T in quantum}
assert gap[1200] < gap[400] < gap[100]

# --- isotropic motion perpendicular to the bond ---
nodes, node_weights = np.polynomial.laguerre.laggauss(16)
perp_squared = 2 * c[1] * nodes
distance = np.sqrt((bond_length + x[:, None])**2 + perp_squared[None, :])
perp = cumulants(distance - bond_length, w[:, None] * node_weights[None, :])
assert np.isclose(perp[0] - c[0], c[1] / bond_length, rtol=0.05)

# --- EXAFS amplitude weight exp(-2r/mean_free_path)/r^2 ---
r = bond_length + x
weighted = cumulants(x, w * np.exp(-2 * x / mean_free_path) / r**2)
weight_shift = -2 * c[1] / bond_length * (1 + bond_length / mean_free_path)
assert np.isclose(weighted[0] - c[0], weight_shift, rtol=0.05)

# --- mechanical strain, imposed as a constant force on the bond ---
force = k * strain * bond_length
stressed = classical(temperature, force=force)
stressed_inferred = stressed[2] / (2 * stressed[1])
assert np.isclose(stressed[0] - c[0], force * c[1] / kT, rtol=0.03)
assert abs(stressed_inferred / inferred - 1) < 0.03

# --- elongation wrongly counted from 300 K ---
from_300 = c[0] - classical(300.0)[0]
wrong_reference_ratio = from_300 * c[1] / c[2]
assert abs(wrong_reference_ratio - 0.5) > 0.2

print(f"k = {k} eV/A^2, g = {g} eV/A^3, h = {h} eV/A^4")
print(f"bond length = {bond_length} A, temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"epsilon^2 = {e2:.6f}, eta = {eta:.6f} (no unit)")
print(f"leading C1 = {lead[0]:.5f} A")
print(f"leading variance = {lead[1]:.5f} A^2")
print(f"leading C3 = {lead[2]:.4e} A^3")
print(f"quadrature C1 = {c[0]:.5f} A = {100 * c[0]:.3f} pm")
print(f"quadrature variance = {c[1]:.5f} A^2")
print(f"quadrature C3 = {c[2]:.4e} A^3")
print(f"quadrature ratio C1*var/C3 = {ratio(c):.4f}")
print(f"ratio with first correction = {first_order_ratio:.4f}")
print(f"shift of ratio on halving the grid = {grid_shift:.1e}")
print(f"worst relative error of correction slopes = {worst_slope:.1e}")
for T in (4, 100, 200, 800):
    print(f"classical ratio at {T} K = {ratio(classical(T)):.5f}")
print(f"inferred elongation C3/(2 var) = {inferred:.5f} A")
print(f"its relative error = {100 * (inferred / c[0] - 1):.2f} %")
print(f"pure cubic: barrier at {barrier_x:.4f} A, height {barrier:.4f} eV")
print(f"barrier height / kT at 400 K = {barrier / kT:.2f}")
for T in (100, 400):
    print(f"pure cubic ratio at {T} K, cut at barrier = "
          f"{cut_ratio(T, 1.0):.5f}, cut at 0.8 of it = "
          f"{cut_ratio(T, 0.8):.5f}")
print(f"EXAFS phase at q = 4 /A: direct {direct4:.4f} rad, "
      f"C1 term {linear4:.4f} rad, C3 term {cubic4:.4f} rad")
print(f"EXAFS phase at q = 10 /A: direct {direct10:.4f} rad, "
      f"C1 term {linear10:.4f} rad, C3 term {cubic10:.4f} rad")
print(f"copper atomic mass = {copper_mass} u")
print(f"bond quantum hbar*omega = {1000 * quantum_energy:.2f} meV, "
      f"as temperature {quantum_energy / KB:.1f} K")
for T in quantum:
    print(f"ratio at {T} K: quantum {quantum[T]:.4f}, "
          f"classical {ratio(classical(T)):.4f}")
print(f"largest quantum ratio shift, finer grid = {quantum_shift:.1e}")
print(f"perpendicular motion: mean shift {perp[0] - c[0]:.5f} A, "
      f"ratio becomes {ratio(perp):.4f}")
print(f"mean free path = {mean_free_path} A")
print(f"EXAFS weight: mean shift {weighted[0] - c[0]:.5f} A, "
      f"formula {weight_shift:.5f} A")
print(f"ratio without correcting that weight = {ratio(weighted):.4f}")
print(f"strain {100 * strain:.1f} %: mean shift {stressed[0] - c[0]:.5f} A, "
      f"ratio becomes {ratio(stressed):.4f}")
print(f"C3/(2 var) under strain = {stressed_inferred:.5f} A")
print(f"elongation from 300 K to 400 K = {from_300:.5f} A")
print(f"ratio with that elongation = {wrong_reference_ratio:.4f}")
print("all assertions hold")
```

Printed output:

```
k = 3.2 eV/A^2, g = 1.3 eV/A^3, h = 0.6 eV/A^4
bond length = 2.55 A, temperature = 400 K
thermal energy kT = 0.03447 eV
epsilon^2 = 0.001778, eta = 0.002020 (no unit)
leading C1 = 0.01313 A
leading variance = 0.01077 A^2
leading C3 = 2.8282e-04 A^3
quadrature C1 = 0.01330 A = 1.330 pm
quadrature variance = 0.01120 A^2
quadrature C3 = 3.0489e-04 A^3
quadrature ratio C1*var/C3 = 0.4883
ratio with first correction = 0.4844
shift of ratio on halving the grid = 2.8e-16
worst relative error of correction slopes = 9.8e-07
classical ratio at 4 K = 0.49984
classical ratio at 100 K = 0.49630
classical ratio at 200 K = 0.49307
classical ratio at 800 K = 0.48725
inferred elongation C3/(2 var) = 0.01361 A
its relative error = 2.39 %
pure cubic: barrier at 0.8205 A, height 0.3591 eV
barrier height / kT at 400 K = 10.42
pure cubic ratio at 100 K, cut at barrier = 0.48503, cut at 0.8 of it = 0.48503
pure cubic ratio at 400 K, cut at barrier = 0.41375, cut at 0.8 of it = 0.42257
EXAFS phase at q = 4 /A: direct 0.0807 rad, C1 term 0.1064 rad, C3 term -0.0260 rad
EXAFS phase at q = 10 /A: direct -0.1055 rad, C1 term 0.2659 rad, C3 term -0.4065 rad
copper atomic mass = 63.546 u
bond quantum hbar*omega = 20.52 meV, as temperature 238.1 K
ratio at 100 K: quantum 0.9177, classical 0.4963
ratio at 400 K: quantum 0.5165, classical 0.4883
ratio at 1200 K: quantum 0.5004, classical 0.4972
largest quantum ratio shift, finer grid = 2.9e-11
perpendicular motion: mean shift 0.00437 A, ratio becomes 0.6506
mean free path = 8.0 A
EXAFS weight: mean shift -0.01139 A, formula -0.01158 A
ratio without correcting that weight = 0.0720
strain 0.1 %: mean shift 0.00266 A, ratio becomes 0.5817
C3/(2 var) under strain = 0.01372 A
elongation from 300 K to 400 K = 0.00335 A
ratio with that elongation = 0.1230
all assertions hold
```
